# Two O–H bonds, three levels, three unknowns

Each O–H bond of H₂O is described by the U(2) vibron model. The readings below were made for this exercise and rounded to whole wavenumbers. They are not measurements. Energies are wavenumbers $E/(hc)$ in cm⁻¹, counted from the vibrational ground state.

| Level | Stretching quanta | Under exchange of the bonds | Reading / cm⁻¹ |
|---|---|---|---|
| $S_1$ | 1 | symmetric | 3638 |
| $B_1$ | 1 | antisymmetric | 3736 |
| $B_2$ | 2 | antisymmetric | 7205 |
| $S_2$ | 2 | symmetric, lower of two | 7160 |

Rounding displaces each reading by at most $\delta=$ 0.5 cm⁻¹. The first three readings will fix the model, and $S_2$ is held back as a test.

**Premises.** The bonds are equivalent, bending and rotation are left out, and

$$H=A\,(G_1^2+G_2^2-2N^2)+\lambda M,\qquad A<0 .$$

The unknowns are the integer $N$, the strength $A$ and the coupling $\lambda$.

## Step 1: one bond

Give a bond two kinds of boson, $s$ and $t$, with $N$ bosons in total. This is the representation $[N]$ of U(2). The O(2) generator is $G=-i(s^\dagger t-t^\dagger s)$, and its Casimir operator is $G^2$. With $a_\pm=(s\mp it)/\sqrt2$,

$$G=a_+^\dagger a_+-a_-^\dagger a_- .$$

**Predict:** if $v$ bosons are of type $a_-$, what is the energy above $v=0$?

The other $N-v$ bosons are of type $a_+$, so $G=N-2v$. Then

$$E(v)=A\left[(N-2v)^2-N^2\right]=\kappa\,v(N-v),\qquad \kappa=4|A| .$$

The values $\pm G$ give equal energies, and we take the branch $G\ge0$. Compare with the Morse levels $\omega_e(v+\tfrac12)-\omega_ex_e(v+\tfrac12)^2$, again counted from $v=0$:

$$E(v)=\omega_ex_e\,v\left(\frac{\omega_e}{\omega_ex_e}-1-v\right).$$

Hence $\kappa=\omega_ex_e$ and $N=\omega_e/\omega_ex_e-1$. Bound Morse states require $v<N/2$. For even $N$ the algebraic state $v=N/2$ lies at the dissociation threshold, $\kappa N^2/4$, and is not bound.

## Step 2: the coupling

The Majorana operator is

$$M=(s_1^\dagger t_2^\dagger-t_1^\dagger s_2^\dagger)(s_1t_2-t_1s_2).$$

The antisymmetric pair in each bracket changes by a phase alone when $s,t$ are replaced by $a_+,a_-$, and the two phases cancel. So $M$ has the same form in $a_\pm$.

**Predict:** which quantity does $M$ conserve, and what does it do to single quanta?

It conserves $v_1+v_2$ and moves quanta between the bonds. The boson factors give

$$\langle v_1,v_2|M|v_1,v_2\rangle=N(v_1+v_2)-2v_1v_2,$$

$$\langle v_1+1,v_2-1|M|v_1,v_2\rangle=-\sqrt{v_2(v_1+1)(N-v_1)(N-v_2+1)} .$$

At fixed $v_1,v_2$ the second element divided by $N$ tends to $-\sqrt{v_2(v_1+1)}$ as $N\to\infty$. This is the harmonic form, with coupling strength $\lambda N$.

## Step 3: write the levels

With one quantum, both diagonal elements of $H$ are $\kappa(N-1)+\lambda N$, and the off-diagonal element is $-\lambda N$. Therefore

$$S_1=\kappa(N-1),\qquad B_1=\kappa(N-1)+2\lambda N .$$

With two quanta, the combination $(|2,0\rangle-|0,2\rangle)/\sqrt2$ does not couple to $|1,1\rangle$:

$$B_2=2\kappa(N-2)+2\lambda N .$$

**Predict:** which combination of the three levels contains neither $N$ nor $\lambda$?

Add the one-quantum levels and subtract $B_2$:

$$S_1+B_1-B_2=2\kappa .$$

The inversion follows:

$$\kappa=\frac{S_1+B_1-B_2}{2},\qquad N=1+\frac{2S_1}{S_1+B_1-B_2},\qquad \lambda=\frac{B_1-S_1}{2N}.$$

The readings give $\kappa=$ 84.5 cm⁻¹ and $N=$ 44.05, before the integer condition is used.

## Step 4: carry the errors through

**Predict:** is the value of $N$ good enough to select one integer?

Put $D=S_1+B_1-B_2$. The derivatives are

$$\frac{\partial N}{\partial S_1}=\frac{2(B_1-B_2)}{D^2},\qquad \frac{\partial N}{\partial B_1}=-\frac{2S_1}{D^2},\qquad \frac{\partial N}{\partial B_2}=\frac{2S_1}{D^2}.$$

Since $B_2>B_1$ and $D>0$ throughout the rounding intervals, the first two are negative and the third is positive. The extremes of $N$ therefore lie at opposite corners:

$$1+\frac{2(S_1+\delta)}{D+3\delta}\le N\le 1+\frac{2(S_1-\delta)}{D-3\delta}.$$

Numerically, $N$ lies between 43.68 and 44.43. One integer fits: **$N=$ 44**.

This integer now carries no rounding error. Use it in the one-quantum formulas:

$$\kappa=\frac{S_1}{N-1},\quad |\Delta\kappa|\le\frac{\delta}{N-1};\qquad
\lambda=\frac{B_1-S_1}{2N},\quad |\Delta\lambda|\le\frac{\delta}{N}.$$

| Parameter | Value / cm⁻¹ | Error bound / cm⁻¹ |
|---|---|---|
| $\kappa=\omega_ex_e$ | 84.60 | 0.012 |
| $\lambda$ | 1.114 | 0.011 |

The earlier formula for $\kappa$ had the bound $3\delta/2=$ 0.75 cm⁻¹. Knowing that $N$ is an integer reduces this bound by the factor $3(N-1)/2=$ 64.5.

The Casimir strength is $A=-\kappa/4=$ −21.15 cm⁻¹. With $\lambda M$ removed, one bond has $\omega_e=\kappa(N+1)=$ 3807 cm⁻¹. Its highest bound state is $v=$ 21.

## Step 5: test the coupling on the held-back level

The symmetric two-quantum states are $(|2,0\rangle+|0,2\rangle)/\sqrt2$ and $|1,1\rangle$.

**Predict:** what matrix do they form?

Its diagonal elements $d_1,d_2$ and off-diagonal element $g$ are

$$d_1=2\kappa(N-2)+2\lambda N,\quad d_2=2\kappa(N-1)+2\lambda(N-1),\quad g=-2\lambda\sqrt{N(N-1)} .$$

The lower eigenvalue is

$$S_2=\frac{d_1+d_2}{2}-\sqrt{\left(\frac{d_1-d_2}{2}\right)^2+g^2}.$$

The inferred parameters predict $S_2=$ 7160.4 cm⁻¹.

To find its error, insert $\kappa=S_1/(N-1)$ and $2\lambda N=B_1-S_1$:

$$d_1=B_1+\frac{N-3}{N-1}S_1,\quad d_2=2S_1+\frac{N-1}{N}(B_1-S_1),\quad g=-(B_1-S_1)\sqrt{\frac{N-1}{N}} .$$

Differentiation at the readings gives $\partial S_2/\partial S_1=$ 1.71 and $\partial S_2/\partial B_1=$ 0.247. To first order in the rounding errors,

$$|\Delta S_2|\le\delta\left(\left|\frac{\partial S_2}{\partial S_1}\right|+\left|\frac{\partial S_2}{\partial B_1}\right|\right),$$

which is 0.98 cm⁻¹. The held-back reading has its own rounding error $\delta$, so the allowed difference is 1.5 cm⁻¹. The difference found is 0.4 cm⁻¹, and the reading agrees with the model.

**Last prediction:** how far is the coupling between $|1,1\rangle$ and $|2,0\rangle$ from its harmonic form?

The ratio of the two is $\sqrt{(N-1)/N}$. For the inferred $N$, the Majorana element is smaller in magnitude than the harmonic one by 1.1 percent.